# The arctangent law of nucleation-limited switching and its error: test program

```python
# Result under test: nucleation-limited switching with a Lorentzian spread of
# logarithmic waiting times follows an arctangent law when the spread is broad.
#   tau  : waiting time of a region, tau1 : its median
#   x    : ln(t/tau1), y : ln(tau/tau1)
#   w    : Lorentzian half-width at half-maximum in natural-log units
#   w10  : the same half-width in decades, w = w10*ln(10)
#   full average : integral of L(y)*[1-exp(-exp(x-y))] over y
#   plain law    : 1/2 + arctan(x/w)/pi
#   shifted law  : plain law with x replaced by x + Euler's gamma
#   U    : logarithm of a unit exponential random variable
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1

GAMMA = float(np.euler_gamma)
LN10 = math.log(10.0)


def lorentzian(y, w):
    return w / (math.pi * (y * y + w * w))


def event_probability(u):
    """Switching probability of one region at u = ln(t/tau)."""
    return 1.0 if u > 5.0 else -math.expm1(-math.exp(u))


def full_average(x, w):
    """Switched fraction by direct quadrature of the defining average."""
    upper = x + 40.0  # above this the event probability is below 1e-17
    marks = [x - 5.0, x, x + 5.0, -100*w, -5*w, 0.0, 5*w, 100*w]
    edges = sorted(set([m for m in marks if m < upper] + [upper]))

    def integrand(y):
        return lorentzian(y, w) * event_probability(x - y)

    total = quad(integrand, -np.inf, edges[0],
                 epsabs=1e-11, epsrel=1e-9, limit=200)[0]
    for a, b in zip(edges[:-1], edges[1:]):
        total += quad(integrand, a, b,
                      epsabs=1e-11, epsrel=1e-9, limit=200)[0]
    return total


def plain_law(x, w):
    return 0.5 + math.atan(x / w) / math.pi


def full_quantile(q, w, reach):
    return brentq(lambda x: full_average(x, w) - q, -reach, reach, xtol=1e-9)


# Moments of U from its density exp(u - exp(u))
def moment(f):
    def g(u):
        return f(u) * math.exp(u - math.exp(u))
    return quad(g, -45.0, 0.0, limit=200)[0] + quad(g, 0.0, 5.0)[0]


mean_U = moment(lambda u: u)
var_U = moment(lambda u: (u - mean_U)**2)
abs_U = moment(abs)
assert abs(moment(lambda u: 1.0) - 1.0) < 1e-8
assert abs(mean_U + GAMMA) < 1e-7
assert abs(var_U - math.pi**2 / 6) < 1e-7
assert abs(abs_U - (GAMMA + 2 * exp1(1.0))) < 1e-7

# Largest slope of the Lorentzian, by finite differences for w = 1
grid = np.linspace(-5, 5, 20001)
slope = np.gradient(1 / (math.pi * (grid**2 + 1)), grid)
max_slope = float(np.max(np.abs(slope)))
assert abs(max_slope - 3 * math.sqrt(3) / (8 * math.pi)) < 1e-6

# Error of both laws against the full average, and the derived bounds
error_rows = []
for width10 in (0.1, 0.5, 1.0, 3.0):
    w = width10 * LN10
    err_plain = err_shift = 0.0
    for x in np.linspace(-6*w - 8, 6*w + 8, 241):
        x = float(x)
        p = full_average(x, w)
        err_plain = max(err_plain, abs(p - plain_law(x, w)))
        err_shift = max(err_shift, abs(p - plain_law(x + GAMMA, w)))
    bound_plain = (GAMMA + 2 * float(exp1(1.0))) / (math.pi * w)
    bound_shift = math.pi * math.sqrt(3) / (32 * w * w)
    assert err_plain <= bound_plain + 1e-8
    assert err_shift <= bound_shift + 1e-8
    error_rows.append((width10, err_plain, bound_plain,
                       err_shift, bound_shift))
assert error_rows[2][3] < error_rows[2][1]
assert error_rows[3][3] < error_rows[3][1]

# Leading correction and leading cycle noise for a very broad distribution
w_broad = 200.0
p_mid = full_average(0.0, w_broad)
assert abs(w_broad * (p_mid - 0.5) - GAMMA / math.pi) < 1e-3
p_double = full_average(math.log(2), w_broad)
assert abs(w_broad * (p_double - p_mid) - math.log(2) / math.pi) < 1e-3

# Narrow limit: the single exponential returns
for x in (-1.0, 0.0, 1.0):
    assert abs(full_average(x, 0.01) - (1 - math.exp(-math.exp(x)))) < 0.01
span_exponential = math.log10(LN10 / math.log(10 / 9))
span_narrow = (full_quantile(0.9, 0.001, 10.0)
               - full_quantile(0.1, 0.001, 10.0)) / LN10
assert abs(span_narrow - span_exponential) < 0.02

# Worked example: round model parameters
tau1_us, w10, Ps, N = 1.0, 1.0, 20.0, 100
w = w10 * LN10

# Slow tails on both sides
x_far = 40 * w
tail = w / (math.pi * x_far)
early, late = full_average(-x_far, w), 1 - full_average(x_far, w)
assert abs(early / tail - 1) < 0.01
assert abs(late / tail - 1) < 0.01

# Quantiles: the inverse of the plain law against roots of the full average
quantile_rows = []
for q in (0.1, 0.5, 0.9):
    x_plain = w * math.tan(math.pi * (q - 0.5))
    mass = quad(lorentzian, -np.inf, x_plain, args=(w,))[0]
    assert abs(mass - q) < 1e-6
    x_full = full_quantile(q, w, 100.0)
    quantile_rows.append((q, tau1_us * math.exp(x_plain),
                          tau1_us * math.exp(x_full)))
span_plain = math.log10(quantile_rows[2][1] / quantile_rows[0][1])
span_full = math.log10(quantile_rows[2][2] / quantile_rows[0][2])
assert abs(span_plain - 2 * w10 * math.tan(0.4 * math.pi)) < 1e-9

# Random films at t = tau1: mean and the two kinds of fluctuation
p1 = full_average(0.0, w)
p2 = full_average(math.log(2), w)
var_film = p1 * (1 - p1) / N
var_cycle = (p2 - p1) / N
rng = np.random.default_rng(12345)
y = w * rng.standard_cauchy((20000, N))
log_time = y + np.log(rng.exponential(size=y.shape))
fractions = (log_time <= 0).mean(axis=1)
assert abs(fractions.mean() - p1) < 0.002
assert abs(fractions.var(ddof=1) / var_film - 1) < 0.06
y = w * rng.standard_cauchy((400, 1, N))
log_time = y + np.log(rng.exponential(size=(400, 50, N)))
cycle_fractions = (log_time <= 0).mean(axis=2)
sampled_cycle = cycle_fractions.var(axis=1, ddof=1).mean()
assert abs(sampled_cycle / var_cycle - 1) < 0.06

# Weight of the model at waiting times below 1 ps = 1e-6 us
x_ps = math.log(1e-6 / tau1_us)
below_ps = quad(lorentzian, -np.inf, x_ps, args=(w,))[0]
assert abs(below_ps - plain_law(x_ps, w)) < 1e-7

print(f"median waiting time tau1 = {tau1_us:.1f} us")
print(f"half-width w10 = {w10:.1f} decade, w = {w:.4f} (natural log)")
print(f"Ps = {Ps:.1f} uC/cm^2, regions N = {N}")
print(f"mean of U = {mean_U:.4f}, variance of U = {var_U:.4f}")
print(f"mean of |U| = {abs_U:.4f}")
print(f"time factor exp(-gamma) = {math.exp(-GAMMA):.4f}")
print("switched fraction: t (us), full average, plain law, shifted law")
for t in (1e-4, 1e-2, 1.0, 1e2, 1e4):
    x = math.log(t / tau1_us)
    print(f"  {t:9.4f}  {full_average(x, w):.4f}  {plain_law(x, w):.4f}"
          f"  {plain_law(x + GAMMA, w):.4f}")
print("times to reach fraction q: q, plain law (us), full average (us)")
for q, t_plain, t_full in quantile_rows:
    print(f"  {q:.1f}  {t_plain:.4g}  {t_full:.4g}")
print(f"10-90 % span, plain law = {span_plain:.3f} decades")
print(f"10-90 % span, full average = {span_full:.3f} decades")
print(f"10-90 % span, single exponential = {span_exponential:.3f} decades")
print(f"switched polarization at 1 us, full = {2*Ps*p1:.2f} uC/cm^2")
print(f"switched polarization at 1 us, plain = "
      f"{2*Ps*plain_law(0.0, w):.2f} uC/cm^2")
print("largest errors on the grid and bounds (fractions):")
print("  w10 (decades), plain error, bound, shifted error, bound")
for row in error_rows:
    print("  {:.1f}  {:.4f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"tails at |x| = 40 w: early {early:.5f}, late {late:.5f}, "
      f"tail formula {tail:.5f}")
print(f"fraction of regions with tau below 1 ps = {below_ps:.4f}")
print(f"full average at 2 us = {p2:.4f}")
print(f"std between films at 1 us = {math.sqrt(var_film):.4f}, "
      f"sampled {fractions.std(ddof=1):.4f}")
print(f"rms std between cycles at 1 us = {math.sqrt(var_cycle):.4f}, "
      f"sampled {math.sqrt(sampled_cycle):.4f}")
print("verified")
```

It prints:

```
median waiting time tau1 = 1.0 us
half-width w10 = 1.0 decade, w = 2.3026 (natural log)
Ps = 20.0 uC/cm^2, regions N = 100
mean of U = -0.5772, variance of U = 1.6449
mean of |U| = 1.0160
time factor exp(-gamma) = 0.5615
switched fraction: t (us), full average, plain law, shifted law
     0.0001  0.0851  0.0780  0.0830
     0.0100  0.1788  0.1476  0.1653
     1.0000  0.5596  0.5000  0.5782
   100.0000  0.8614  0.8524  0.8669
  10000.0000  0.9254  0.9220  0.9265
times to reach fraction q: q, plain law (us), full average (us)
  0.1  0.0008362  0.0003571
  0.5  1  0.5961
  0.9  1196  806.4
10-90 % span, plain law = 6.155 decades
10-90 % span, full average = 6.354 decades
10-90 % span, single exponential = 1.340 decades
switched polarization at 1 us, full = 22.39 uC/cm^2
switched polarization at 1 us, plain = 20.00 uC/cm^2
largest errors on the grid and bounds (fractions):
  w10 (decades), plain error, bound, shifted error, bound
  0.1  0.3332  1.4045  0.2680  3.2072
  0.5  0.1366  0.2809  0.0690  0.1283
  1.0  0.0762  0.1404  0.0249  0.0321
  3.0  0.0265  0.0468  0.0034  0.0036
tails at |x| = 40 w: early 0.00801, late 0.00791, tail formula 0.00796
fraction of regions with tau below 1 ps = 0.0526
full average at 2 us = 0.6357
std between films at 1 us = 0.0496, sampled 0.0497
rms std between cycles at 1 us = 0.0276, sampled 0.0276
verified
```
